\section*{Magnetic renormalisation of chemical interactions in an alloy}

\paragraph{Conventions.} A binary alloy of species A and B occupies a periodic lattice of $N$ sites, each with $z$ nearest neighbours. The variable $p_i$ is 1 if site $i$ holds A and 0 if it holds B. The composition is fixed. Sums over $\langle ij\rangle$ count each nearest-neighbour pair once. A pair of species X and Y has the chemical energy $W_{XY}$ and the exchange constant $J_{XY}$, with $W_{AB}=W_{BA}$ and $J_{AB}=J_{BA}$. Every atom carries a quantum spin $S$, and $\mathbf e_i=\mathbf S_i/S$, with $\mathbf S_i$ in units of $\hbar$. The Hamiltonian is
\begin{equation}
H=\sum_{\langle ij\rangle}\left[W(p_i,p_j)-J(p_i,p_j)\,\mathbf e_i\cdot\mathbf e_j\right],
\label{H}
\end{equation}
so that $J>0$ favours parallel spins.

\section*{Problem 1: the chemical interaction}
Write $W(p_i,p_j)$ as a polynomial in the occupations. Identify the one parameter that distinguishes configurations of equal composition.

\paragraph{Solution.} Each of the four possible occupations of a pair selects one energy:
\begin{equation}
W(p_i,p_j)=W_{AA}p_ip_j+W_{AB}\left[p_i(1-p_j)+(1-p_i)p_j\right]+W_{BB}(1-p_i)(1-p_j).
\end{equation}
Collecting powers gives
\begin{equation}
W(p_i,p_j)=W_{BB}+(W_{AB}-W_{BB})(p_i+p_j)+V_{\rm chem}\,p_ip_j,
\label{W}
\end{equation}
\begin{equation}
V_{\rm chem}=W_{AA}+W_{BB}-2W_{AB}.
\end{equation}
Summed over pairs, the linear term is $z(W_{AB}-W_{BB})\sum_i p_i$, because every site belongs to $z$ pairs. The composition fixes this sum. The chemical energy therefore depends on the configuration through $V_{\rm chem}\sum_{\langle ij\rangle}p_ip_j$ alone. A positive $V_{\rm chem}$ penalises A--A pairs and, at fixed composition, favours unlike neighbours.

\section*{Problem 2: averaging over the spins}
The spins are fast: they are averaged while the atoms stay in place. Let the spin state give the same correlation $g=\langle\mathbf e_i\cdot\mathbf e_j\rangle$ on every nearest-neighbour pair, whatever its species. Find the effective chemical interaction in the averaged energy.

\paragraph{Solution.} The exchange constant has the same polynomial form as \eqref{W}:
\begin{equation}
J(p_i,p_j)=J_{BB}+(J_{AB}-J_{BB})(p_i+p_j)+\Delta J\,p_ip_j,
\end{equation}
\begin{equation}
\Delta J=J_{AA}+J_{BB}-2J_{AB}.
\end{equation}
Averaging \eqref{H} replaces $\mathbf e_i\cdot\mathbf e_j$ by $g$. The constant and linear terms are again fixed by the composition, and the coefficient of $p_ip_j$ is
\begin{equation}
V_{\rm eff}=V_{\rm chem}-\left(J_{AA}+J_{BB}-2J_{AB}\right)\langle\mathbf e_i\cdot\mathbf e_j\rangle .
\label{Veff}
\end{equation}
For $g>0$ the spins strengthen the preference for unlike neighbours if $J_{AB}$ exceeds the mean of $J_{AA}$ and $J_{BB}$, and weaken it if $J_{AB}$ is smaller than that mean.

\section*{Problem 3: mean-field correlation and spin entropy}
Take independent spins, each with the density matrix
\begin{equation}
\rho_1=\frac{e^{xS^z/S}}{Z(x)},\qquad Z(x)=\sum_{M=-S}^{S}e^{xM/S},\qquad x\ge 0 .
\end{equation}
Find $\langle\mathbf e_i\cdot\mathbf e_j\rangle$ for two different sites, and the entropy per spin in the limits of full order and full disorder.

\paragraph{Solution.} Since $\rho_1$ is diagonal in $S^z$, the averages of $S^x$ and $S^y$ vanish. The reduced magnetisation is
\begin{equation}
m=\langle e^z\rangle=\frac{d\ln Z}{dx}.
\end{equation}
The average of a product over independent sites factorises, so
\begin{equation}
\langle\mathbf e_i\cdot\mathbf e_j\rangle=m^2,\qquad V_{\rm eff}=V_{\rm chem}-m^2\Delta J .
\label{m2}
\end{equation}
The entropy per spin is
\begin{equation}
s_m=-k_B\,{\rm Tr}\,\rho_1\ln\rho_1=k_B\left(\ln Z-xm\right),\qquad \frac{ds_m}{dm}=-k_Bx .
\label{sm}
\end{equation}
For $x\to\infty$ the state $M=S$ dominates. Then $\ln Z-x\to0$, and $x(1-m)\to0$ because $1-m$ falls as $e^{-x/S}$. Hence $m\to1$ and $s_m\to0$. For $x=0$ all $2S+1$ states are equally likely, so $m=0$ and
\begin{equation}
s_m=k_B\ln(2S+1).
\end{equation}
This is the disordered local moment limit: each atom keeps its spin, but the directions are uncorrelated. The magnetic part of $V_{\rm eff}$ vanishes there, and the entropy gained from full order is $k_B\ln(2S+1)$ per moment. At given $m$ the entropy is the same for every atomic configuration, so it adds nothing to $V_{\rm eff}$.

\section*{Problem 4: free energy of the B2 alloy}
On the bcc lattice ($z=8$) every neighbour of a site on sublattice $\alpha$ lies on sublattice $\beta$. In an equiatomic alloy let the probability of finding A be $(1+\eta)/2$ on $\alpha$ and $(1-\eta)/2$ on $\beta$, with independent occupations. All spins share one $m$. Construct the mean-field free energy per site.

\paragraph{Solution.} For a neighbouring pair, $\langle p_i+p_j\rangle=1$ and $\langle p_ip_j\rangle=(1-\eta^2)/4$. The mean exchange constant of a pair is therefore
\begin{equation}
\langle J\rangle=\bar J-\frac{\Delta J}{4}\eta^2,\qquad \bar J=\frac{J_{AA}+J_{BB}+2J_{AB}}{4},
\label{Jbar}
\end{equation}
and the mean chemical energy of a pair is a constant minus $V_{\rm chem}\eta^2/4$. There are $z/2=4$ pairs per site. Up to a constant, the free energy per site is
\begin{equation}
f(\eta,m)=-\left(V_{\rm chem}-m^2\Delta J\right)\eta^2-4\bar Jm^2-T\left[s_c(\eta)+s_m(m)\right],
\label{f}
\end{equation}
\begin{equation}
s_c=-k_B\left[\frac{1+\eta}{2}\ln\frac{1+\eta}{2}+\frac{1-\eta}{2}\ln\frac{1-\eta}{2}\right].
\end{equation}
The first bracket in \eqref{f} is $V_{\rm eff}$ of \eqref{m2}. By the Gibbs--Bogoliubov inequality, the best values of $\eta$ and $m$ within this family of trial states are those that minimise $f$.

\section*{Problem 5: does the response of $m$ change the ordering instability?}
When $\eta$ grows, $m$ readjusts. Show that this leaves the curvature of the free energy at $\eta=0$ unchanged, and find the condition for the disordered alloy to become unstable. Derive the equations for the ordered state.

\paragraph{Solution.} Let $m(\eta)$ satisfy $\partial f/\partial m=0$ near a stable magnetic state. Differentiating this condition gives
\begin{equation}
\frac{dm}{d\eta}=-\frac{\partial^2f/\partial\eta\,\partial m}{\partial^2f/\partial m^2},\qquad
\frac{\partial^2f}{\partial\eta\,\partial m}=4\,\Delta J\,m\,\eta .
\end{equation}
The mixed derivative vanishes at $\eta=0$, and so does $dm/d\eta$. The total curvature is then the curvature at fixed $m$:
\begin{equation}
\left.\frac{d^2f}{d\eta^2}\right|_{\eta=0}=k_BT-2V_{\rm eff}.
\label{curv}
\end{equation}
The disordered alloy is unstable to B2 order when $k_BT<2V_{\rm eff}$, with $V_{\rm eff}$ taken at the magnetisation of the disordered alloy.

Setting both first derivatives of $f$ to zero, with the help of \eqref{sm}, gives
\begin{equation}
\eta=\tanh\frac{2V_{\rm eff}\,\eta}{k_BT},\qquad
k_BT\,x=8\left(\bar J-\frac{\Delta J}{4}\eta^2\right)m .
\label{sc}
\end{equation}

\section*{Problem 6: the Curie point of the disordered alloy}
Find the Curie temperature at $\eta=0$. For $S=1$, show that the magnetic solution below it is unique and stable against changes of $m$.

\paragraph{Solution.} For small $x$, expanding $Z$ gives
\begin{equation}
m\simeq\frac{x}{S^2(2S+1)}\sum_{M=-S}^{S}M^2=\frac{S+1}{3S}\,x .
\end{equation}
Inserting this in the second equation of \eqref{sc} at $\eta=0$ yields
\begin{equation}
k_BT_C=\frac{8(S+1)}{3S}\,\bar J .
\label{TC}
\end{equation}
For $S=1$,
\begin{equation}
m(x)=\frac{2\sinh x}{1+2\cosh x}.
\label{m1}
\end{equation}
The ratio $m/x$ falls with $x$ if $x\,dm/dx<m$, which for \eqref{m1} reads
\begin{equation}
x(\cosh x+2)<\sinh x+\sinh 2x .
\end{equation}
In the power series the coefficients of $x$ are equal. For $n\ge1$ the coefficients of $x^{2n+1}$ obey the inequality because $2n+1<1+2^{2n+1}$. Thus $m/x$ decreases steadily from $2/3$ to zero, and $k_BT=8\bar Jm/x$ has exactly one solution $x>0$ for each $T<T_C$, with $m$ growing on cooling. Its stability follows from the same inequality:
\begin{equation}
\frac{\partial^2f}{\partial m^2}=\frac{k_BT}{dm/dx}-8\bar J=k_BT\left(\frac{1}{dm/dx}-\frac{x}{m}\right)>0 .
\end{equation}

\section*{Problem 7: ordering temperature of a model FeCo electrode}
An equiatomic FeCo electrode of a magnetic memory cell is modelled as a bulk bcc alloy with A = Fe and B = Co. The assumed parameters are $S=1$, $J_{\rm FeFe}=$ 16 meV, $J_{\rm CoCo}=$ 14 meV, $J_{\rm FeCo}=$ 25 meV and $V_{\rm chem}=$ 30 meV. Find the temperature $T_o$ at which the disordered ferromagnet becomes unstable to B2 order, and compare it with the value for uncorrelated spins.

\paragraph{Solution.} The exchange combinations are $\Delta J=$ −20.0 meV and $\bar J=$ 20.0 meV. Equation \eqref{TC} gives $T_C=$ 1238 K.

With uncorrelated spins, $V_{\rm eff}=V_{\rm chem}$, and the instability would lie at $2V_{\rm chem}/k_B=$ 696 K. This is below $T_C$, so the magnetisation must be included. On the ferromagnetic branch the instability condition is
\begin{equation}
\frac{8\bar J\,m(x)}{x}=2\left[V_{\rm chem}-\Delta J\,m(x)^2\right].
\label{To}
\end{equation}
The left side falls with $x$. The right side rises, because $\Delta J<0$ and $m$ grows with $x$. There is thus at most one crossing. Numerical solution with \eqref{m1} gives $x=$ 1.43, $m=$ 0.729 and
\begin{equation}
T_o=\frac{2}{k_B}\left(V_{\rm chem}-m^2\Delta J\right),
\end{equation}
which is 943 K. This lies below $T_C$, as the use of the ferromagnetic branch requires. In the model, ferromagnetism raises the ordering instability by a factor of 1.35.

\section*{Problem 8: B2 order below the Curie point}
For the same model at 800 K, find the order parameter, the magnetisation and the effective interaction. Decide whether the order would survive if the spins were uncorrelated at this temperature.

\paragraph{Solution.} The temperature lies below $T_o$, so both equations \eqref{sc} must be solved together. The second one expresses $\eta$ through $x$:
\begin{equation}
\eta^2=\frac{4}{\Delta J}\left[\bar J-\frac{k_BT\,x}{8\,m(x)}\right].
\end{equation}
Substitution in the first leaves one equation for $x$:
\begin{equation}
\frac{{\rm artanh}\,\eta}{\eta}=\frac{2\left[V_{\rm chem}-\Delta J\,m(x)^2\right]}{k_BT}.
\end{equation}
Its numerical solution is $x=$ 2.42, which gives
\begin{center}
\begin{tabular}{ll}
B2 order parameter $\eta$ & 0.783 \\
reduced magnetisation $m$ & 0.905 \\
magnetic part $-m^2\Delta J$ & 16.4 meV \\
effective interaction $V_{\rm eff}$ & 46.4 meV
\end{tabular}
\end{center}
The free energy \eqref{f} of this state is 3.73 meV per site below that of the disordered ferromagnet at the same temperature.

For uncorrelated spins, $m=0$ and the interaction returns to $V_{\rm chem}$. The ratio $2V_{\rm chem}/(k_BT)$ is then 0.870, which is less than 1. Since $\tanh y<y$ for $y>0$, the first equation of \eqref{sc} then has no solution with $\eta>0$. At this temperature the B2 order of the model therefore depends on the magnetic term $-m^2\Delta J$: the chemical interaction favours unlike neighbours but cannot sustain long-range order without it.